# Sneak resistance of a crossbar of self-rectifying cells: a program that tests the result

```python
"""Sneak resistance of an N by N crossbar of self-rectifying cells.

Selected row at V, selected column at 0, all other lines floating, M = N - 1.
Result under test, for identical unselected cells:
    R = V / (M^2 I_r(w)) = R_r / M^2 + 2 R_f / M,
    2 u + w = V,   I_f(u) = M I_r(w),
u, w: voltage on a forward and on a reverse cell; I_f, I_r: their currents;
R_f = u / I_f and R_r = w / I_r: chord resistances.
For any stored data the sneak current is at most the sum of I_r(V) over
the interior cells. The independent road is a Newton solution of all
Kirchhoff equations, started from unequal line potentials.
Program units: V, eV, nm, A, ohm, K.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

# Rough, round parameters in the regime of a NiO barrier layer
N_LINES = 128
V_READ = 1.0
TEMP, TEMP_HOT = 300.0, 358.0
THICK = 50.0            # nm, depleted layer
SIDE = 100.0            # nm, cell side
BARRIER = 0.7           # eV, hole barrier
BUILT_IN = 0.6          # V
EPS_FAST, EPS_STATIC = 6.0, 12.0
LEAK = 5e-14            # A, reverse current at V_READ
R_LOW, R_HIGH = 1e7, 1e9
ACCEPTORS = 1e17        # cm^-3, used only to size fixed space charge
WIRE = 10.0             # ohm per cell pitch
BREAKDOWN = 1.0         # MV/cm, rough

K_EV = sc.k / sc.e
KT = K_EV * TEMP
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9          # eV nm
HB2M = sc.hbar**2 / sc.m_e / sc.e * 1e18                # eV nm^2


def lowering(field):
    """Image-force lowering in eV for a field in V/nm."""
    return np.sqrt(COUL * np.maximum(field, 0.0) / EPS_FAST)


def make_junction(kt, leak, extra_field=0.0, drift=False):
    """Junction law normalized to the current 'leak' at reverse V_READ."""
    def field(x):
        return (BUILT_IN - x) / THICK + extra_field

    def drift_factor(x):
        y = BUILT_IN - x
        return y / (-np.expm1(-y / kt))

    reference = lowering(field(-V_READ))

    def current(x):
        amp = leak * np.exp((lowering(field(x)) - reference) / kt)
        if drift:
            amp = amp * drift_factor(x) / drift_factor(-V_READ)
        return amp * np.expm1(x / kt)
    return current


def series_cell(junction, resistance):
    """Junction plus series resistor: returns current and conductance."""
    def cell(v):
        v = np.asarray(v, dtype=float)
        lo = np.minimum(v, 0.0)
        hi = np.clip(v, 0.0, BUILT_IN - 0.01)
        for _ in range(55):
            mid = 0.5 * (lo + hi)
            high = mid + resistance * junction(mid) > v
            hi = np.where(high, mid, hi)
            lo = np.where(high, lo, mid)
        x = 0.5 * (lo + hi)
        h = 1e-6
        g = (junction(x + h) - junction(x - h)) / (2 * h)
        return junction(x), g / (1 + resistance * g)
    return cell


def solve_network(cell, n, volt, seed=1):
    """Solve Kirchhoff's current law at every floating line."""
    rng = np.random.default_rng(seed)
    m = n - 1
    rows = np.r_[volt, volt * rng.uniform(0.05, 0.3, m)]
    cols = np.r_[0.0, volt * (1 - rng.uniform(0.05, 0.3, m))]
    for _ in range(400):
        i, g = cell(rows[:, None] - cols[None, :])
        residual = np.r_[i[1:].sum(axis=1), -i[:, 1:].sum(axis=0)]
        jac = np.zeros((2 * m, 2 * m))
        jac[:m, :m] = np.diag(g[1:].sum(axis=1))
        jac[m:, m:] = np.diag(g[:, 1:].sum(axis=0))
        jac[:m, m:] = -g[1:, 1:]
        jac[m:, :m] = -g[1:, 1:].T
        step = np.clip(-np.linalg.solve(jac, residual), -0.05, 0.05)
        rows[1:] += step[:m]
        cols[1:] += step[m:]
        if np.max(np.abs(step)) < 1e-11:
            break
    else:
        raise RuntimeError("network solution did not converge")
    i, _ = cell(rows[:, None] - cols[None, :])
    return i[0, 1:].sum(), rows[1:], cols[1:]


def reduced(cell, n, volt):
    """Derived three-group result: u, w, reverse current, total current."""
    m = n - 1

    def balance(u):
        return float(cell(u)[0] + m * cell(-(volt - 2 * u))[0])
    u = brentq(balance, 0.0, volt / 2, xtol=1e-14)
    w = volt - 2 * u
    reverse = -float(cell(-w)[0])
    return u, w, reverse, m**2 * reverse


# Direction-dependent linear cells: shared forward cells matter
def linear_cell(v):
    r = np.where(v > 0, 1.0, 30.0)
    return v / r, 1 / r


r_linear = 1 / solve_network(linear_cell, 20, 1.0)[0]
r_formula = 30 / 19**2 + 2 / 19
r_unshared = 32 / 19**2
assert abs(r_linear / r_formula - 1) < 1e-9
assert abs(r_linear / r_unshared - 1) > 0.5


# Ideal junction in units of its saturation current
def ideal_cell(v):
    return np.expm1(v / KT), np.exp(v / KT) / KT


def ideal_formula(n, volt):
    m, q = n - 1, np.exp(-volt / KT)
    x = (-1 + np.sqrt(1 + 4 * m * n * q)) / (2 * m * q)
    return m * (x - 1)


for n_test, v_test in ((16, 0.2), (16, 0.05), (40, 0.1)):
    direct = solve_network(ideal_cell, n_test, v_test)[0]
    assert abs(direct / ideal_formula(n_test, v_test) - 1) < 1e-7
deficit = 1 - solve_network(ideal_cell, 16, 0.3)[0] / 15**2
deficit_law = 16**2 * np.exp(-0.3 / KT)
assert abs(deficit / deficit_law - 1) < 0.01    # next order is about 2MNq
large_n = solve_network(ideal_cell, 100, 0.05)[0]
large_law = 99 * np.expm1(0.05 / (2 * KT))
assert abs(large_n / large_law - 1) < 0.02      # finite-N remainder

# Saturated junction with series resistance: forward voltage
i_sat = 1e-14
r_test = 0.05 / (15 * i_sat)
resistive = series_cell(lambda x: i_sat * np.expm1(x / KT), r_test)
_, _, cols_sat = solve_network(resistive, 16, 0.7)
u_direct = 0.7 - cols_sat.mean()
u_law = KT * np.log(16) + 15 * i_sat * r_test
assert abs(u_direct - u_law) < 1e-5

# Worked array: complete network against the reduced result
junction = make_junction(KT, LEAK)
low_cell = series_cell(junction, R_LOW)
high_cell = series_cell(junction, R_HIGH)
m_lines = N_LINES - 1
u, w, i_rev, i_sneak = reduced(low_cell, N_LINES, V_READ)
r_sneak = V_READ / i_sneak
r_bound = V_READ / (m_lines**2 * LEAK)
i_full, rows, cols = solve_network(low_cell, N_LINES, V_READ)
assert abs(i_full / i_sneak - 1) < 1e-7
assert np.ptp(rows) < 1e-8 and np.ptp(cols) < 1e-8
assert abs(V_READ - cols.mean() - u) < 1e-8
assert w > 10 * KT and r_sneak > r_bound
lowering_v = float(lowering((BUILT_IN + V_READ) / THICK))
lowering_w = float(lowering((BUILT_IN + w) / THICK))
leak_ratio = np.exp((lowering_w - lowering_v) / KT)
assert abs(i_rev / LEAK / leak_ratio - 1) < 1e-4

# Random stored data and random leakage
rng = np.random.default_rng(7)
data = rng.choice([R_LOW, R_HIGH], size=(N_LINES, N_LINES))
i_data, rows_d, cols_d = solve_network(
    series_cell(junction, data), N_LINES, V_READ)
assert i_data < m_lines**2 * LEAK
assert abs(i_data / i_sneak - 1) < 0.02
spread = LEAK * np.exp(rng.normal(size=(32, 32)))
i_spread, rows_s, cols_s = solve_network(
    series_cell(make_junction(KT, spread), R_LOW), 32, V_READ)
spread_bound = spread[1:, 1:].sum()
assert i_spread < spread_bound
for lines in (rows_d, cols_d, rows_s, cols_s):
    assert lines.min() >= 0 and lines.max() <= V_READ

# Selected-cell currents and array size
i_low = float(low_cell(V_READ)[0])
i_high = float(high_cell(V_READ)[0])
n_ok, n_bad = 2, 4000
assert reduced(low_cell, n_ok, V_READ)[3] < i_high
assert reduced(low_cell, n_bad, V_READ)[3] > i_high
while n_bad - n_ok > 1:
    n_mid = (n_ok + n_bad) // 2
    if reduced(low_cell, n_mid, V_READ)[3] <= i_high:
        n_ok = n_mid
    else:
        n_bad = n_mid


# Neglected effects
def tunnel_gain(reverse):
    """Thermal current with barrier transmission / classical current.

    Quasi-classical estimate: quantum reflection at the steep image
    well is left out, so the gain itself is only a rough guide.
    """
    f = (BUILT_IN + reverse) / THICK
    low = float(lowering(f))
    x_top = low / (2 * f)
    quantum = np.sqrt(HB2M * COUL / (2 * EPS_FAST * x_top**3))
    nodes, weights = np.polynomial.legendre.leggauss(60)
    theta = 0.5 * np.pi * (nodes + 1)

    def below(depth):
        s = low + depth
        half = np.sqrt(max(s**2 - low**2, 0.0)) / (2 * f)
        x = s / (2 * f) - half * np.cos(theta)
        integrand = (np.sqrt(2 * f / (HB2M * x))
                     * half**2 * np.sin(theta)**2)
        action = 0.5 * np.pi * np.sum(weights * integrand)
        return np.exp(depth / KT) / (1 + np.exp(2 * action))

    def above(energy):
        return (np.exp(-energy / KT)
                / (1 + np.exp(-2 * np.pi * energy / quantum)))
    return (quad(below, 0, 0.5, limit=200)[0]
            + quad(above, 0, 40 * KT, limit=200)[0]) / KT


gain_v, gain_w = tunnel_gain(V_READ), tunnel_gain(w)
drift_cell = series_cell(make_junction(KT, LEAK, drift=True), R_LOW)
r_drift = V_READ / reduced(drift_cell, N_LINES, V_READ)[3]
charge_field = (sc.e * ACCEPTORS * 1e6 * THICK * 1e-9
                / (2 * EPS_STATIC * sc.epsilon_0)) * 1e-9   # V/nm
charge_cell = series_cell(make_junction(KT, LEAK, charge_field), R_LOW)
r_charge = V_READ / reduced(charge_cell, N_LINES, V_READ)[3]
kt_hot = K_EV * TEMP_HOT
activation = BARRIER - lowering_v
leak_hot = LEAK * np.exp(activation * (1 / KT - 1 / kt_hot))
hot_cell = series_cell(make_junction(kt_hot, leak_hot), R_LOW)
i_hot = reduced(hot_cell, N_LINES, V_READ)[3]
i_low_hot = float(hot_cell(V_READ)[0])
wire_drop = 2 * N_LINES * WIRE * (i_low + i_sneak)
peak_field = 10 * (BUILT_IN + V_READ) / THICK               # MV/cm
richardson = (sc.e * sc.m_e * (sc.k * TEMP)**2
              / (2 * np.pi**2 * sc.hbar**3))
i_emission = (richardson * (SIDE * 1e-9)**2
              * np.exp(-activation / KT))
assert 0.1 < LEAK / i_emission < 10             # order of magnitude only
assert peak_field < BREAKDOWN


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Lines per side N", N_LINES)
show("Read voltage", V_READ, "V")
show("Temperature", TEMP, "K")
show("Thermal energy kT", KT, "eV")
show("Layer thickness", THICK, "nm")
show("Cell side", SIDE, "nm")
show("Hole barrier", BARRIER, "eV")
show("Built-in voltage", BUILT_IN, "V")
show("Image-force relative permittivity", EPS_FAST)
show("Reverse current at read voltage", LEAK * 1e12, "pA")
show("Thermionic estimate of that current", i_emission * 1e12, "pA", 2)
show("Low switching resistance", R_LOW / 1e9, "GOhm")
show("High switching resistance", R_HIGH / 1e9, "GOhm")
show("Linear test N=20, Rf=1, Rr=30: network R", r_linear)
show("Linear test: series-group formula", r_formula)
show("Linear test: unshared-path formula", r_unshared)
show("Ideal N=16, 0.3 V: network current deficit", deficit)
show("Ideal N=16, 0.3 V: N^2 exp(-V/kT)", deficit_law)
show("Ideal N=100, 0.05 V: current / large-N law", large_n / large_law)
show("Forward voltage u", u, "V")
show("Reverse voltage w", w, "V")
show("Barrier lowering at read voltage", lowering_v, "eV")
show("Barrier lowering at w", lowering_w, "eV")
show("Reverse current per cell at w", i_rev * 1e12, "pA")
show("Sneak current", i_sneak * 1e12, "pA")
show("Sneak resistance", r_sneak / 1e9, "GOhm")
show("Sneak resistance", r_sneak * sc.e**2 / sc.hbar, "hbar/e^2")
show("Lower bound V/(M^2 I_r(V))", r_bound / 1e9, "GOhm")
show("Full network, uniform data", V_READ / i_full / 1e9, "GOhm")
show("Full network, random data", V_READ / i_data / 1e9, "GOhm")
show("Leakage spread N=32: current / bound", i_spread / spread_bound)
for n in (16, 32, 64, 256, 1024):
    r_n = V_READ / reduced(low_cell, n, V_READ)[3]
    show(f"Sneak resistance at N={n}", r_n / 1e9, "GOhm")
show("Selected current, low state", i_low * 1e12, "pA")
show("Selected current, high state", i_high * 1e12, "pA")
show("Largest N with sneak <= high-state current", n_ok)
show("Quasi-classical tunnelling gain at read voltage", gain_v)
show("Quasi-classical gain at w / gain at read voltage", gain_w / gain_v)
show("R with image-free drift prefactor / R", r_drift / r_sneak)
show("Acceptor density for space-charge check", ACCEPTORS, "cm^-3")
show("Static relative permittivity", EPS_STATIC)
show("R with fixed space charge / R", r_charge / r_sneak)
show("Wire resistance per cell pitch", WIRE, "Ohm")
show("Upper estimate of wire drop", wire_drop, "V", 2)
show("Contact field at full reverse bias", peak_field, "MV/cm", 3)
show("Rough breakdown field", BREAKDOWN, "MV/cm", 1)
show("Hot operating temperature", TEMP_HOT, "K")
show("Hot reverse current / 300 K value", leak_hot / LEAK)
show("Hot sneak resistance", V_READ / i_hot / 1e9, "GOhm")
show("Hot sneak current / hot low-state current", i_hot / i_low_hot)
print("verified")
```

Output:

```
Lines per side N: 128
Read voltage: 1 V
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Layer thickness: 50 nm
Cell side: 100 nm
Hole barrier: 0.7 eV
Built-in voltage: 0.6 V
Image-force relative permittivity: 6
Reverse current at read voltage: 0.05 pA
Thermionic estimate of that current: 0.056 pA
Low switching resistance: 0.01 GOhm
High switching resistance: 1 GOhm
Linear test N=20, Rf=1, Rr=30: network R: 0.1884
Linear test: series-group formula: 0.1884
Linear test: unshared-path formula: 0.08864
Ideal N=16, 0.3 V: network current deficit: 0.002326
Ideal N=16, 0.3 V: N^2 exp(-V/kT): 0.002336
Ideal N=100, 0.05 V: current / large-N law: 0.9868
Forward voltage u: 0.1578 V
Reverse voltage w: 0.6844 V
Barrier lowering at read voltage: 0.08763 eV
Barrier lowering at w: 0.07852 eV
Reverse current per cell at w: 0.03514 pA
Sneak current: 566.8 pA
Sneak resistance: 1.764 GOhm
Sneak resistance: 4.294e+05 hbar/e^2
Lower bound V/(M^2 I_r(V)): 1.24 GOhm
Full network, uniform data: 1.764 GOhm
Full network, random data: 1.773 GOhm
Leakage spread N=32: current / bound: 0.7398
Sneak resistance at N=16: 111.5 GOhm
Sneak resistance at N=32: 27.23 GOhm
Sneak resistance at N=64: 6.874 GOhm
Sneak resistance at N=256: 0.4566 GOhm
Sneak resistance at N=1024: 0.03096 GOhm
Selected current, low state: 5.808e+04 pA
Selected current, high state: 703.6 pA
Largest N with sneak <= high-state current: 142
Quasi-classical tunnelling gain at read voltage: 1.222
Quasi-classical gain at w / gain at read voltage: 0.9443
R with image-free drift prefactor / R: 1.392
Acceptor density for space-charge check: 1e+17 cm^-3
Static relative permittivity: 12
R with fixed space charge / R: 0.9719
Wire resistance per cell pitch: 10 Ohm
Upper estimate of wire drop: 0.00015 V
Contact field at full reverse bias: 0.32 MV/cm
Rough breakdown field: 1 MV/cm
Hot operating temperature: 358 K
Hot reverse current / 300 K value: 46.41
Hot sneak resistance: 0.03781 GOhm
Hot sneak current / hot low-state current: 0.4193
verified
```
